# Time-integrated interstitial supersaturation from dopant deactivation

**The result under comment.** Dopants that deactivate in a layer $0\le x\le d$ eject silicon interstitials. The surface $x=0$ absorbs them. At every depth $x\ge d$,

$$\Theta\equiv\int_0^\infty (S-1)\,dt=\frac{Q\,\bar x}{m\,D_I\,C_I^*},\qquad S=\frac{C_I}{C_I^*}.$$

Here $C_I$ is the interstitial concentration, $C_I^*$ its equilibrium value and $D_I$ the interstitial diffusivity. $Q$ is the deactivated dose per area, $\bar x$ its mean depth below the surface, and $m$ the number of dopants deactivated per ejected interstitial.

**Premises.**

1. The problem is one-dimensional, and the crystal fills $x\ge 0$.
2. $D_I$ and $C_I^*$ are constant in space and time.
3. The anneal starts at equilibrium, $S(x,0)=1$.
4. The surface is perfectly absorbing for the excess, $S(0,t)=1$.
5. Interstitials are neither trapped nor recombined in the bulk.
6. Ejection is confined to $0\le x\le d$, the total ejected dose is finite, and no excess is supplied from great depth.

Notes 1 to 8 use these premises. Notes 9 and 10 replace some of them and say which.

## Note 1. On "one interstitial per $m$ dopants"

Let $m$ substitutional phosphorus atoms gather around a vacancy that is made on the spot. The lattice atom that leaves the site becomes an interstitial:

$$m\,\mathrm{P_s}+\mathrm{Si_s}\;\to\;\mathrm{P}_m\mathrm{V}+\mathrm{Si_i}.$$

If all $m$ donors in the complex count as deactivated, each deactivated donor accounts for $1/m$ interstitial. Let $N(x)$ be the concentration deactivated by the end of the process. The interstitials ejected per volume at depth $x$ then number $N(x)/m$, and

$$Q=\int_0^d N\,dx,\qquad \bar x=\frac1Q\int_0^d x\,N\,dx .$$

With several complex sizes, let a fraction $f_j$ of the deactivated donors sit in complexes of $j$ donors and one vacancy. These donors eject $f_jQ/j$ interstitials per area. If the fractions do not depend on depth, $1/m$ is therefore replaced by $\sum_j f_j/j$. It is the reciprocal of the size that is averaged, with the donors as weights.

## Note 2. On the equation for the excess

Put $u=C_I-C_I^*=C_I^*(S-1)$, and let $g(x,t)$ be the number of interstitials ejected per volume and time. Conservation with Fick's law gives

$$\frac{\partial u}{\partial t}=D_I\frac{\partial^2u}{\partial x^2}+g,\qquad u(x,0)=0,\quad u(0,t)=0,\qquad \int_0^\infty g\,dt=\frac{N(x)}{m}.$$

The rate $g$ may itself depend on $S$, on the remaining active concentration or on the number of nucleation sites. This does not spoil the linear treatment. Whatever history $g(x,t)$ has taken place can be inserted afterwards as a known function, and $u$ responds linearly to it.

## Note 3. On "integrate over time", and the constant left open

Write $U(x)=\int_0^\infty u\,dt$. If the excess starts at zero and ends at zero, the time integral of $\partial u/\partial t$ vanishes, and

$$D_I\,U''(x)=-\frac{N(x)}{m},\qquad U(0)=0 .$$

This does not yet determine $U$. Adding $bx$ with any constant $b$ respects both conditions, so a statement about great depth is needed. The short argument also takes for granted that $u$ dies out and that $U$ is finite. Notes 4 to 6 settle all three points by solving for $u$ first and integrating afterwards.

## Note 4. On the response to a single pulse

Let one interstitial per area be released at depth $x'$ at time zero. An image of opposite sign at $-x'$ keeps the surface at zero excess:

$$K(x,x',t)=\frac{1}{\sqrt{4\pi D_It}}\left[e^{-(x-x')^2/4D_It}-e^{-(x+x')^2/4D_It}\right].$$

Each Gaussian solves the diffusion equation. At $x=0$ the two cancel. As $t\to0$ the first becomes a unit pulse at $x'$, while the second contracts to a point outside the crystal. Hence $K$ is the required response. By linearity,

$$u(x,t)=\int_0^t dt'\int_0^d dx'\,K(x,x',t-t')\,g(x',t').$$

## Note 5. On the time integral of the pulse response

Each Gaussian alone falls off as $t^{-1/2}$, so its time integral diverges. The difference has to be kept together. With $a=|x-x'|$ and $b=x+x'$,

$$e^{-a^2/4D_It}-e^{-b^2/4D_It}=\int_a^b\frac{y}{2D_It}\,e^{-y^2/4D_It}\,dy .$$

The integrand is non-negative, so the order of integration may be exchanged:

$$\int_0^\infty K\,dt=\frac{1}{2D_I}\int_a^b dy\int_0^\infty\frac{y}{\sqrt{4\pi D_I t^3}}\,e^{-y^2/4D_It}\,dt .$$

In the inner integral substitute $z=y/\sqrt{4D_It}$. Then $dz=-\tfrac12\,y\,(4D_I)^{-1/2}t^{-3/2}dt$, and the inner integral becomes

$$\frac{2}{\sqrt\pi}\int_0^\infty e^{-z^2}dz=1 .$$

What remains is the length of the interval from $a$ to $b$:

$$\int_0^\infty K(x,x',t)\,dt=\frac{x+x'-|x-x'|}{2D_I}=\frac{\min(x,x')}{D_I}.$$

For an observer below the source, $x\ge x'$, the value is $x'/D_I$. The observer's depth has dropped out.

## Note 6. On "independent of the deactivation kinetics"

Integrate the expression for $u$ in Note 4 over all $t$. For $g\ge0$ every factor is non-negative, so the order may be exchanged. With $\tau=t-t'$,

$$U(x)=\int_0^d dx'\left[\int_0^\infty g(x',t')\,dt'\right]\left[\int_0^\infty K(x,x',\tau)\,d\tau\right]=\frac{1}{mD_I}\int_0^d\min(x,x')\,N(x')\,dx'.$$

The release time $t'$ has been integrated away, and the rate enters through its total alone. A fast burst gives a high, short supersaturation and a slow reaction a low, long one, with equal areas under $S-1$ if $N(x)$ is the same.

If complexes partly dissolve and take interstitials back, $g$ is negative for a while. The exchange remains valid when $\int\!\int|g|\,dx\,dt$ is finite, and $N(x)$ is then the net deactivated profile.

## Note 7. On "below the source", and on what happens inside it

For $x\ge d$ the minimum equals $x'$ throughout the integral, so $U=Q\bar x/(mD_I)$. Division by $C_I^*$ gives

$$\boxed{\;\int_0^\infty(S-1)\,dt=\frac{Q\,\bar x}{m\,D_I\,C_I^*}\qquad(x\ge d)\;}$$

Inside the source the integral is smaller or equal, because $\min(x,x')\le x'$. For a uniform profile $N$ on $0\le x\le d$,

$$U(x)=\frac{N}{mD_I}\left(xd-\frac{x^2}{2}\right),\qquad \frac{U(x)}{U(d)}=\frac{2x}{d}-\frac{x^2}{d^2}.$$

Half-way through the layer the integral has reached three quarters of its value below.

The slope supplies the condition that was missing in Note 3. Differentiating the general $U$ gives

$$D_I\,U'(x)=\frac1m\int_x^d N(x')\,dx' .$$

At the surface this equals $Q/m$, so every ejected interstitial finally leaves through the surface. For $x\ge d$ it is zero, so as many interstitials return upwards through such a plane as have gone down through it. The constant $b$ is therefore zero.

## Note 8. On the upper limit "infinity"

An anneal ends at a finite time $t_a$. Let ejection, with $g\ge0$, have ended at $t_e<t_a$. To bound the part of the integral that is still missing, set $w=xx'/(2D_It)$. Since $x^2+x'^2\ge2xx'$,

$$\sqrt{4\pi D_It}\;K=2e^{-(x^2+x'^2)/4D_It}\sinh w\le 1-e^{-2w}\le 2w=\frac{xx'}{D_It}.$$

Integrating from a time $T$ onwards gives

$$\int_T^\infty K\,dt\le\frac{xx'}{D_I\sqrt{4\pi D_I}}\int_T^\infty t^{-3/2}dt=\frac{x'}{D_I}\,\frac{x}{\sqrt{\pi D_IT}} .$$

For each ejected interstitial, at least $t_a-t_e$ has passed by the end of the anneal. Summing over the source, the missing fraction of $\Theta$ at depth $x\ge d$ is at most

$$\varepsilon=\frac{x}{\sqrt{\pi D_I(t_a-t_e)}} .$$

## Note 9. On other boundaries

Let the crystal now end at $x=L>d$, and let ejection end after a finite time.

**A surface with a finite rate.** Replace $u(0,t)=0$ by $D_I\,\partial u/\partial x=k_su$ at $x=0$, with $k_s>0$, and let the plane $x=L$ reflect. A diffusion mode $\varphi(x)e^{-\lambda t}$ satisfies

$$\lambda\int_0^L\varphi^2dx=D_I\int_0^L\varphi'^2dx+k_s\varphi(0)^2>0 ,$$

so the excess dies out and the equation for $U$ in Note 3 holds, apart from its surface condition. With $U'(L)=0$, the time-integrated flux into the surface is $Q/m$. Hence $U(0)=Q/(mk_s)$, and below the source

$$\Theta=\frac{Q}{m\,D_I\,C_I^*}\left(\bar x+\frac{D_I}{k_s}\right).$$

A finite surface rate acts as an added depth $D_I/k_s$. The boxed result is the limit $k_s\to\infty$.

**A second absorbing surface.** Let both $x=0$ and $x=L$ absorb perfectly. The modes decay again, and $U(0)=U(L)=0$. Subtracting from the $U$ of Note 6 the straight line that cancels it at $L$ gives, for $d\le x\le L$,

$$\int_0^\infty(S-1)\,dt=\frac{Q\,\bar x}{m\,D_I\,C_I^*}\left(1-\frac xL\right).$$

## Note 10. On which $D_IC_I^*$ is meant

A doped layer and the crystal below it may differ in $C_I^*$. Replace premise 2 by time-independent functions $D_I(x)$ and $C_I^*(x)$, with $P(x)=D_IC_I^*$ bounded and positive, and take the flux as $-P\,\partial S/\partial x$. Keep the absorbing front, a reflecting plane at $L$ and an ejection that ends. Then

$$C_I^*\frac{\partial S}{\partial t}=\frac{\partial}{\partial x}\left(P\frac{\partial S}{\partial x}\right)+g .$$

Modes of $S-1$ obey $\lambda\int C_I^*\varphi^2dx=\int P\varphi'^2dx>0$, because $\varphi(0)=0$ excludes a constant mode. So $S$ returns to one. Integration over time, then over depth from $L$ upwards, gives

$$P\,\frac{d\Theta}{dx}=\frac1m\int_x^dN\,dx',\qquad \Theta(x\ge d)=\frac1m\int_0^d dx'\,N(x')\int_0^{x'}\frac{dz}{P(z)} .$$

The second expression follows from the first by exchanging the order of the two depth integrals. It contains $P$ between the surface and the source points, and no value from below $d$. If $P$ is constant within the layer, the boxed formula holds with the layer's own $D_IC_I^*$.

## Note 11. On reading $\Theta$ as a time

$\Theta$ has the dimension of time. Let a tracer below the source diffuse with $D=D^*S$, where $D^*$ is its equilibrium diffusivity, and let it consume no interstitials. At a fixed depth,

$$\int_0^\infty(D-D^*)\,dt=D^*\,\Theta .$$

Deactivation thus adds as much to the tracer's time-integrated diffusivity as an extra equilibrium anneal of duration $\Theta$.

## Note 12. A number for a model Si:P layer

A model Si:P layer, metastable at the start, is held at 700 °C. It is 50 nm thick, begins at the surface, and loses a uniform active concentration of 10²⁰ cm⁻³ to phosphorus–vacancy complexes. The assumed complex has $m=$ 4 donors and one vacancy. Further assumed parameters are $D_I=$ 10⁻⁸ cm²/s and $C_I^*=$ 10⁸ cm⁻³, uniform and constant as in premise 2.

The deactivated dose and its mean depth are

- $Q=Nd=$ 5.00 × 10¹⁴ cm⁻²,
- $\bar x=d/2=$ 25 nm.

The ejected dose is $Q/m=$ 1.25 × 10¹⁴ cm⁻². The boxed formula gives

$$\Theta=\frac{Q\,\bar x}{m\,D_I\,C_I^*}$$

with the value 3.12 × 10⁸ s.

Let the anneal last 3600 s, with ejection assumed complete after 1800 s, and let the observer sit at a depth of 200 nm. By Note 8 the fraction of $\Theta$ still missing at the end is at most 0.27 %. The mean of $S-1$ over the anneal at this depth therefore lies between 8.657 × 10⁴ and 8.681 × 10⁴. These values belong to the model with its assumed parameters. Within it, they hold for every course of the ejection with $g\ge0$ throughout that ends by the stated time and leaves the same deactivated profile.